# What retarded diffusion reveals about a dopant's interstitial fraction: a program that tests the result

```python
"""Dopant diffusion through interstitial (I) and vacancy (V) pairs.

Result under test: if s_I*s_V = 1, a diffusivity ratio r = D/D* = 0.6
requires an equilibrium interstitial fraction f >= 0.9 or f <= 0.1.
s_I, s_V: defect concentrations divided by their equilibrium values.
D*: dopant diffusivity at defect equilibrium.
The reference side uses explicit kinetics of substitutional atoms A and
mobile pairs AI and AV. Lengths are nm and times s unless named otherwise.
Material parameters are order-of-magnitude inputs for indium in silicon
near 1273 K.
"""
import numpy as np
from scipy import sparse
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu

TARGET = 0.6
D_STAR = 1.0                  # nm^2/s, equal to 1e-14 cm^2/s
HOUR = 3600.0
SIGMA_START = 20.0
PAIR_LENGTH = 10.0            # sqrt(pair diffusivity / release rate)
D_AI, D_AV = 1.0e5, 4.0e4     # nm^2/s
K_AI, K_AV = D_AI / PAIR_LENGTH**2, D_AV / PAIR_LENGTH**2


def capture_rates(f, s_i, s_v):
    """Rates at which A becomes AI and AV."""
    return (f * D_STAR / D_AI * K_AI * s_i,
            (1 - f) * D_STAR / D_AV * K_AV * s_v)


def kinetic_diffusivity(f, s_i, s_v):
    """Mean diffusivity from the stationary occupation of A, AI, AV."""
    c_i, c_v = capture_rates(f, s_i, s_v)
    balance = np.array([[1.0, 1.0, 1.0],
                        [c_i, -K_AI, 0.0],
                        [c_v, 0.0, -K_AV]])
    occupation = np.linalg.solve(balance, [1.0, 0.0, 0.0])
    return D_AI * occupation[1] + D_AV * occupation[2]


def kinetic_ratio(f, s_i, s_v=None):
    s_v = 1 / s_i if s_v is None else s_v
    return kinetic_diffusivity(f, s_i, s_v) / kinetic_diffusivity(f, 1, 1)


def numerical_minimum(f):
    found = minimize_scalar(lambda z: kinetic_ratio(f, np.exp(z)),
                            bounds=(-4, 4), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun, np.exp(found.x)


def fraction_edges(r):
    root = np.sqrt(1 - r * r)
    return (1 - root) / 2, (1 + root) / 2


# Mixing law and sign rule on random cases. The tolerance covers the
# small share of dopant atoms that is tied up in pairs.
rng = np.random.default_rng(4)
for _ in range(400):
    f = rng.uniform(0.02, 0.98)
    s_i, s_v = np.exp(rng.uniform(-2, 2, 2))
    mixed = f * s_i + (1 - f) * s_v
    assert abs(kinetic_ratio(f, s_i, s_v) / mixed - 1) < 1e-3
    r = kinetic_ratio(f, s_i)
    if abs(r - 1) > 1e-3:
        low, high = sorted((1.0, (1 - f) / f))
        assert (r < 1) == (low < s_i < high)

# Minimum, location of minimum, and edges of the forbidden interval.
minimum_table = []
for f in (0.5, 0.7, 0.8, 0.9, 0.95):
    value, place = numerical_minimum(f)
    assert abs(value - 2 * np.sqrt(f * (1 - f))) < 2e-4
    assert abs(place / np.sqrt((1 - f) / f) - 1) < 2e-3
    minimum_table.append((f, value, place))
lower = brentq(lambda f: numerical_minimum(f)[0] - TARGET, 0.01, 0.5)
upper = brentq(lambda f: numerical_minimum(f)[0] - TARGET, 0.5, 0.99)
assert np.allclose((lower, upper), fraction_edges(TARGET), atol=2e-4)
assert np.allclose((lower, upper), (0.1, 0.9), atol=2e-4)
for f in np.linspace(0.11, 0.89, 40):
    assert numerical_minimum(f)[0] > TARGET

# An allowed fraction reaches the target at two supersaturations.
f_inside = 0.95
s_best = numerical_minimum(f_inside)[1]
roots = [brentq(lambda s: kinetic_ratio(f_inside, s) - TARGET, a, b)
         for a, b in ((0.01, s_best), (s_best, 1.0))]
disc = np.sqrt(TARGET**2 - 4 * f_inside * (1 - f_inside))
formula_roots = (TARGET + np.array([-disc, disc])) / (2 * f_inside)
assert np.allclose(roots, formula_roots, rtol=1e-3)
assert abs(kinetic_ratio(1.0, TARGET) - TARGET) < 1e-4
assert abs(kinetic_ratio(0.0, 1 / TARGET) - TARGET) < 1e-4

# At the edge, obtain the actual interstitial share of the current.
s_edge = numerical_minimum(0.9)[1]
c_i, c_v = capture_rates(0.9, s_edge, 1 / s_edge)
current_i = D_AI * c_i / K_AI
current_v = D_AV * c_v / K_AV
current_share = current_i / (current_i + current_v)
assert abs(current_share - 0.5) < 2e-3


def spread_layer(f, stages, dx=3.0, dt=2.5):
    """Transport A, AI and AV; each stage is (s_I(x), duration)."""
    x = np.arange(-600.0, 600.0 + dx / 2, dx)
    n = len(x)
    main = -2 * np.ones(n)
    main[[0, -1]] = -1
    lap = sparse.diags([np.ones(n - 1), main, np.ones(n - 1)],
                       [-1, 0, 1]) / dx**2
    eye = sparse.eye(n)
    start = np.exp(-x**2 / (2 * SIGMA_START**2))
    start /= start.sum()
    state = np.r_[start, np.zeros(2 * n)]
    expected_growth = 0.0
    for s_function, duration in stages:
        s = s_function(x)
        c_i, c_v = capture_rates(f, s, 1 / s)
        generator = sparse.bmat([
            [-sparse.diags(c_i + c_v), K_AI * eye, K_AV * eye],
            [sparse.diags(c_i), D_AI * lap - K_AI * eye, None],
            [sparse.diags(c_v), None, D_AV * lap - K_AV * eye]])
        solver = splu((sparse.eye(3 * n) - dt * generator).tocsc())
        local_d = D_STAR * (f * s + (1 - f) / s)
        for _ in range(round(duration / dt)):
            state = solver.solve(state)
            total = state.reshape(3, n).sum(axis=0)
            expected_growth += 2 * dt * np.dot(local_d, total)
    assert abs(total.sum() - 1) < 1e-7
    mean = np.dot(x, total)
    variance = np.dot((x - mean)**2, total)
    kurtosis = np.dot((x - mean)**4, total) / variance**2 - 3
    growth = variance - np.dot(x**2, start)
    return mean, variance, kurtosis, growth, expected_growth


def constant(value):
    return lambda x: np.full_like(x, value)


equilibrium = spread_layer(0.9, [(constant(1.0), HOUR)])
retarded = spread_layer(0.9, [(constant(1 / 3), HOUR)])
coarse = spread_layer(0.9, [(constant(1 / 3), HOUR)], 6.0, 5.0)
assert abs(retarded[3] / equilibrium[3] - TARGET) < 1e-3
for result, ratio in ((equilibrium, 1.0), (retarded, TARGET)):
    wanted = SIGMA_START**2 + 2 * ratio * D_STAR * HOUR
    assert abs(result[1] / wanted - 1) < 1e-3
kurtosis_formula = (24 * PAIR_LENGTH**2 * TARGET * D_STAR * HOUR
                    / retarded[1]**2)
# The allowance covers the finite grid and time step.
assert abs(retarded[2] / kurtosis_formula - 1) < 0.03
width_shift = np.sqrt(coarse[1]) - np.sqrt(retarded[1])
kurtosis_shift = coarse[2] - retarded[2]
assert abs(width_shift) < 0.1 and abs(kurtosis_shift) < 0.02

# The averaged bound survives changes of supersaturation in space and time.
varied = spread_layer(0.9, [
    (lambda x: np.exp(0.8 * np.sin(2 * np.pi * x / 150)) / 3, HOUR / 2),
    (lambda x: 0.5 * np.exp(0.5 * np.tanh(x / 100)), HOUR / 2)])
varied_ratio = varied[3] / (2 * D_STAR * HOUR)
assert abs(varied[0]) < 0.02
assert abs(varied[3] / varied[4] - 1) < 1e-3
assert varied_ratio > TARGET

# Incomplete recombination under vacancy injection, for a well-mixed layer
# without gradients: beta compares I resupply with recombination.
CAPTURE_CM = 0.5e-7
C_V_EQ = 1.0e14               # cm^-3


def resupply_minimum(f, beta):
    return 2 * np.sqrt(f * (1 - f) * (1 + beta)) - (1 - f) * beta


resupply_table = []
for length_um in (1.0, 10.0):
    length_cm = length_um * 1e-4
    beta = 1 / (4 * np.pi * CAPTURE_CM * C_V_EQ * length_cm**2)
    ratios = []
    for injection in beta * np.geomspace(0.3, 20, 50):
        def rates(t, y):
            recombination = y[0] * y[1] - 1
            return [beta * (1 - y[0]) - recombination,
                    injection + beta * (1 - y[1]) - recombination]
        solution = solve_ivp(rates, (0, 50 / min(beta, 1)), [1, 1],
                             method="LSODA", rtol=1e-9, atol=1e-11)
        s_i, s_v = solution.y[:, -1]
        assert s_i * s_v > 1
        assert abs(s_i * s_v - 1 - beta * (1 - s_i)) < 1e-5
        ratios.append(kinetic_ratio(0.9, s_i, s_v))
    closed = resupply_minimum(0.9, beta)
    assert -2e-4 < min(ratios) - closed < 2e-3
    edge = brentq(lambda f: resupply_minimum(f, beta) - TARGET,
                  0.85, 0.9999)
    assert edge > 0.9
    resupply_table.append((length_um, beta, closed, edge))

D_V_C_V = 2.0e6               # cm^-1 s^-1
lag = 1 / (4 * np.pi * CAPTURE_CM * D_V_C_V)

# Direct exchange: find the upper edge by numerical minimization.
exchange_table = []
for g in (0.01, 0.05):
    def exchange_minimum(f_i):
        f_v = 1 - g - f_i
        found = minimize_scalar(
            lambda z: g + f_i * np.exp(z) + f_v * np.exp(-z),
            bounds=(-4, 4), method="bounded")
        return found.fun
    edge = brentq(lambda f: exchange_minimum(f) - TARGET,
                  (1 - g) / 2, 0.999 * (1 - g))
    formula = (1 - g + np.sqrt((1 - g)**2 - (TARGET - g)**2)) / 2
    assert abs(edge - formula) < 1e-6
    exchange_table.append((g, edge))

# Doping and built-in field for a neutral AI pair made from ionized A.
DOSE = 1.0e12                 # cm^-2
N_I = 1.0e19                  # cm^-3
peak = DOSE / (np.sqrt(2 * np.pi) * SIGMA_START * 1e-7)


def holes(concentration):
    """Hole density in units of N_I, with every acceptor ionized."""
    c = concentration / N_I
    return brentq(lambda p: p - 1 / p - c, 0.5, 3.0, xtol=1e-14)


step = peak * 1e-3
field_factor = ((peak + step) * holes(peak + step)
                - (peak - step) * holes(peak - step)) / (2 * step)
field_formula = holes(peak) * (1 + peak / np.sqrt(peak**2 + 4 * N_I**2))
assert abs(field_factor - field_formula) < 1e-6

# A colder injected wafer would exaggerate the apparent retardation.
TEMPERATURE, ACTIVATION, MISMATCH = 1273.0, 3.6, 2.0
thermal_factor = np.exp(ACTIVATION * charge / boltzmann
                        * (1 / (TEMPERATURE - MISMATCH) - 1 / TEMPERATURE))
corrected_ratio = TARGET * thermal_factor
thermal_edge = fraction_edges(corrected_ratio)[1]
assert corrected_ratio > TARGET and thermal_edge < 0.9

print(f"Posed diffusivity ratio: {TARGET:.3f} (dimensionless)")
print(f"Lower fraction edge: {lower:.4f} (dimensionless)")
print(f"Upper fraction edge: {upper:.4f} (dimensionless)")
print("Minimum ratios and their s_I (dimensionless):")
for f, value, place in minimum_table:
    print(f"  f={f:.2f}: ratio={value:.4f}, s_I={place:.4f}")
print(f"Two s_I values at f={f_inside:.2f}: "
      f"{roots[0]:.4f}, {roots[1]:.4f} (dimensionless)")
print(f"I share of current at upper edge: {current_share:.3f}")
print("Rough indium-in-silicon example:")
print(f"Temperature: {TEMPERATURE:.0f} K; time: {HOUR:.0f} s")
print(f"Equilibrium diffusivity: {D_STAR:.2f} nm^2/s")
print(f"Initial layer width sigma: {SIGMA_START:.1f} nm")
print(f"Pair migration length: {PAIR_LENGTH:.1f} nm")
print(f"AI and AV diffusivities: {D_AI:.1e}, {D_AV:.1e} nm^2/s")
print(f"Final equilibrium sigma: {np.sqrt(equilibrium[1]):.2f} nm")
print(f"Final retarded sigma: {np.sqrt(retarded[1]):.2f} nm")
print(f"Retarded/equilibrium variance growth: "
      f"{retarded[3] / equilibrium[3]:.4f}")
print(f"Coarse-grid width shift: {width_shift:.4f} nm")
print(f"Excess kurtosis, simulated: {retarded[2]:.4f}")
print(f"Excess kurtosis, formula: {kurtosis_formula:.4f}")
print(f"Coarse-grid kurtosis shift: {kurtosis_shift:.4f}")
print(f"Averaged ratio with varying s_I: {varied_ratio:.4f}")
print(f"I-V capture radius: {CAPTURE_CM * 1e7:.2f} nm")
print(f"Equilibrium vacancy density: {C_V_EQ:.1e} cm^-3")
for length, beta, value, edge in resupply_table:
    print(f"Resupply length {length:.0f} um: beta={beta:.4f}")
    print(f"  minimum at f=0.9: {value:.4f}; upper edge: {edge:.4f}")
print(f"Vacancy transport D_V*C_V*: {D_V_C_V:.1e} cm^-1 s^-1")
print(f"Barrier-free recombination lag: {lag:.2f} s")
for g, edge in exchange_table:
    print(f"Exchange share {g:.2f}: upper I edge={edge:.4f}")
print(f"Dose: {DOSE:.1e} cm^-2; initial peak: {peak:.2e} cm^-3")
print(f"Intrinsic carrier density: {N_I:.1e} cm^-3")
print(f"Peak increase if fully ionized: {100*(field_factor-1):.2f} %")
print(f"Diffusion activation energy: {ACTIVATION:.2f} eV")
print(f"Injected wafer colder by: {MISMATCH:.1f} K")
print(f"Temperature-corrected ratio: {corrected_ratio:.4f}")
print(f"Temperature-corrected upper edge: {thermal_edge:.4f}")
print("OK")
```

Running it gives:

```
Posed diffusivity ratio: 0.600 (dimensionless)
Lower fraction edge: 0.1000 (dimensionless)
Upper fraction edge: 0.9000 (dimensionless)
Minimum ratios and their s_I (dimensionless):
  f=0.50: ratio=1.0000, s_I=1.0000
  f=0.70: ratio=0.9165, s_I=0.6546
  f=0.80: ratio=0.8000, s_I=0.5000
  f=0.90: ratio=0.6000, s_I=0.3333
  f=0.95: ratio=0.4359, s_I=0.2294
Two s_I values at f=0.95: 0.0988, 0.5328 (dimensionless)
I share of current at upper edge: 0.500
Rough indium-in-silicon example:
Temperature: 1273 K; time: 3600 s
Equilibrium diffusivity: 1.00 nm^2/s
Initial layer width sigma: 20.0 nm
Pair migration length: 10.0 nm
AI and AV diffusivities: 1.0e+05, 4.0e+04 nm^2/s
Final equilibrium sigma: 87.18 nm
Final retarded sigma: 68.70 nm
Retarded/equilibrium variance growth: 0.6000
Coarse-grid width shift: -0.0000 nm
Excess kurtosis, simulated: 0.2362
Excess kurtosis, formula: 0.2327
Coarse-grid kurtosis shift: 0.0070
Averaged ratio with varying s_I: 0.6791
I-V capture radius: 0.50 nm
Equilibrium vacancy density: 1.0e+14 cm^-3
Resupply length 1 um: beta=1.5915
  minimum at f=0.9: 0.8067; upper edge: 0.9542
Resupply length 10 um: beta=0.0159
  minimum at f=0.9: 0.6032; upper edge: 0.9012
Vacancy transport D_V*C_V*: 2.0e+06 cm^-1 s^-1
Barrier-free recombination lag: 0.80 s
Exchange share 0.01: upper I edge=0.8925
Exchange share 0.05: upper I edge=0.8623
Dose: 1.0e+12 cm^-2; initial peak: 1.99e+17 cm^-3
Intrinsic carrier density: 1.0e+19 cm^-3
Peak increase if fully ionized: 2.01 %
Diffusion activation energy: 3.60 eV
Injected wafer colder by: 2.0 K
Temperature-corrected ratio: 0.6318
Temperature-corrected upper edge: 0.8876
OK
```
